# Charge counting and band offsets at polar Ge/GaAs(001) interfaces

## Problem

Ge and GaAs have nearly the same lattice constant $a$, and their atoms occupy the same tetrahedrally bonded network. Along [001] this network is a stack of atomic planes with spacing $d=a/4$ and area $A=a^2/2$ per atom. On the GaAs side the planes are alternately pure Ga and pure As. The $z$ axis points from Ge into GaAs.

Three kinds of junction are considered:

- the abrupt junction, in which pure Ge is followed by pure Ga or by pure As;
- interface C, with one mixed plane of half Ga and half Ge, followed by As, Ga, As, ...;
- interface N, with one mixed plane of half As and half Ge, followed by Ga, As, Ga, ...

Every bond is taken to hold two electrons, there are no free carriers, and the atoms stay on the ideal lattice sites. Replacing a Ge core by Ga or As is represented by the change of core charge alone.

(a) What charge does the abrupt junction carry per interface atom, and what field does it produce?

(b) Show that C and N are neutral, and find the step of the mean electrostatic potential across each.

(c) With $\Delta E_v=E_v(\mathrm{Ge})-E_v(\mathrm{GaAs})$ for the valence band edges, find $\Delta E_v(\mathrm C)-\Delta E_v(\mathrm N)$ including electronic screening.

For numbers, use a model pair with round parameters, which are not data for Ge and GaAs: $a=6$ Å, dielectric constant $\varepsilon_1=15$ on the group-IV side and $\varepsilon_2=10$ on the III–V side, and a gap of 1 eV in the III–V crystal. Gaussian units are used, with $e>0$ and $e^2=14.40$ eV Å.

## First estimate by scaling

The core charges differ by amounts of order $e$, and the only length is $a$. If an interface carries a net charge, its density is of order $e/a^2$. This produces a field of order $e/a^2$ that does not decay with distance, so the potential grows with the thickness of the layer.

If the interface is neutral, charges of order $e$ per area $a^2$ can still be displaced by a distance of order $a$. The dipole per area is then of order $e/a$, which is also the order of the potential step. Electronic screening divides it by $\varepsilon$. Two neutral interfaces with different arrangements should therefore have offsets that differ by about

$$
\delta_{\rm sc}\sim\frac{e^2}{a\varepsilon}.
$$

With a dielectric constant of 12, between the two given values, this is $14.40/(6\times12)=0.20$ eV.

Scaling does not tell which junctions are neutral, which of C and N has the larger offset, or what number multiplies $e^2/(a\varepsilon)$. It also leaves open whether a macroscopic $\varepsilon$ may be used for charges displaced by only one atomic spacing.

## Solution

### Charge of the abrupt junction

A core of valence $Z$ supplies $Z/4$ electrons to each of its four bonds. A bond between cores $Z_1$ and $Z_2$ holds two electrons, so its net charge, cores included, is

$$
q_{\rm bond}=e\left(\frac{Z_1+Z_2}{4}-2\right).
$$

This vanishes for Ge–Ge, since $(4+4)/4=2$, and for Ga–As, since $(3+5)/4=2$. It is $-e/4$ for Ge–Ga and $+e/4$ for Ge–As. Each atom has two bonds to the next plane. The abrupt junction thus carries

$$
Q=2\left(-\frac e4\right)=-\frac e2\ \ (\text{Ga first}),\qquad
Q=+\frac e2\ \ (\text{As first})
$$

per interface atom.

The same result follows from the planes. Let the two electrons of each bond be shared equally, so that every atom has four electrons around it. The nominal charges are then $3-4=-1$ for Ga, $5-4=+1$ for As and $0$ for Ge, in units of $e$. The real electrons shift away from this equal sharing. That shift is the dielectric response, which is added below.

Let $q_j$ be the nominal charge per atom of plane $j$ in units of $e$, with $j=1$ the first plane that is not pure Ge, and let $S_i=\sum_{j\le i}q_j$. With no field in Ge, Gauss's law gives the laterally averaged bare field between planes $i$ and $i+1$:

$$
E_i=\frac{4\pi e}{A}S_i .
$$

For the Ga-first junction $q=-1,+1,-1,\dots$, hence $S=-1,0,-1,0,\dots$ The mean field is

$$
\bar E=-\frac{2\pi e}{A}=\frac{4\pi}{A}\left(-\frac e2\right),
$$

which is the field of a sheet with the charge found from the bonds.

For the model pair, $A=18$ Å$^2$ and $|\bar E|=2\pi\times14.40/18=5.03$ V/Å. If the group-IV side stays free of field, screening in the III–V layer reduces this to $5.03/10=0.503$ V/Å.

For the As-first junction all signs are reversed, $\bar E=+2\pi e/A$, and the argument below holds with the interface and the interior of the layer exchanged. For the Ga-first junction the field points toward Ge. The potential therefore rises into the III–V layer, and the electron energy $-e\phi$ falls. Band offsets aside, the drop equals the gap after

$$
\frac{1\ \text{eV}}{0.503\ \text{eV/Å}}=1.99\ \text{Å},
$$

little more than one plane spacing of 1.5 Å. Macroscopic electrostatics cannot fix such a thickness precisely, but the conclusion does not depend on its precise value: in a layer of many planes, valence states near the interface would lie above conduction states deeper in the layer. Electrons would move between them, and the assumption of filled bonds without free carriers would fail. A thick abrupt junction cannot remain in the assumed ideal state.

### Neutral interfaces with one mixed plane

Let the first plane contain a fraction $x$ of Ga, the rest being Ge, and let As follow. The laterally averaged charges are $-x,+1,-1,\dots$, so $S$ alternates between $-x$ and $1-x$. Its mean, $\tfrac12-x$, vanishes for $x=\tfrac12$, which is interface C. Reversing all signs gives N.

The bonds confirm this. In C, half of the two bonds per atom from Ge to the mixed plane are Ge–Ga, with total charge $2\cdot\tfrac12\cdot(-e/4)=-e/4$. Half of the bonds from the mixed plane to As are Ge–As, with total charge $+e/4$. The sum is zero.

The potential follows from $\phi_{i+1}=\phi_i-E_i d$. Define

$$
U=\frac{4\pi e d}{A}=\frac{4\pi e\,(a/4)}{a^2/2}=\frac{2\pi e}{a},
$$

so that $\phi_{i+1}=\phi_i-US_i$. For C, $S=-\tfrac12,+\tfrac12,-\tfrac12,\dots$ With $\phi=0$ in Ge, the planes have potentials

$$
\phi_1=0,\qquad \phi_2=\frac U2,\qquad \phi_3=0,\qquad \phi_4=\frac U2,\ \dots
$$

Between planes the potential is linear, so its mean over a period is $U/4$. The bare steps $\Delta\phi=\bar\phi(\mathrm{GaAs})-\bar\phi(\mathrm{Ge})$ are

$$
\Delta\phi^{\rm bare}_{\rm C}=+\frac{\pi e}{2a},\qquad
\Delta\phi^{\rm bare}_{\rm N}=-\frac{\pi e}{2a}.
$$

For $a=6$ Å they are $\pm3.77$ V, far too large to be taken as offsets before screening.

### C and N differ by half a charge moved across one spacing

Place the mixed plane of C at $j=1$ and that of N at $j=2$. Where an interface lies does not affect its step. The plane charges are

| plane | 1 | 2 | 3 | 4 |
|---|---|---|---|---|
| C | $-\tfrac12$ | $+1$ | $-1$ | $+1$ |
| N | $0$ | $+\tfrac12$ | $-1$ | $+1$ |
| C − N | $-\tfrac12$ | $+\tfrac12$ | $0$ | $0$ |

All further planes agree. Interface C is obtained from N by moving a charge $e/2$ per atom from plane 1 to plane 2. The dipole per area is $ed/(2A)$, pointing into GaAs, and it raises the potential there by

$$
4\pi\,\frac{ed}{2A}=\frac U2=\frac{\pi e}{a}.
$$

This agrees with the difference of the two bare steps. It also does not require a mean over the alternating potential of GaAs, because far from the interface the charges of the two structures are identical.

### Screening across one atomic spacing

Treat the core substitutions to first order, as perturbations of the Ge crystal. Responses then add, and a half-substituted plane has, after lateral averaging, half the response of a fully substituted one. At this order it does not matter whether the mixed plane is ordered or random.

Add a charge $q$ to every atom of one plane at $z=0$, with no other applied field. After averaging over a crystal period, the total potential far from the plane has the form

$$
\phi(z)=C_\pm-\frac{2\pi q}{A\varepsilon}|z| ,
$$

where $C_+$ applies for $z>0$ and $C_-$ for $z<0$. The slope follows from Gauss's law for the displacement field, with $\varepsilon$ the macroscopic electronic dielectric constant. Microscopic details near the plane could enter through $C_+-C_-$.

Symmetry removes this difference. A rotation by 90° about the $z$ axis through an atom, followed by $z\to-z$, maps the diamond crystal and the charged plane onto themselves. The laterally averaged potential is therefore even in $z$, and $C_+=C_-=C$.

Neighboring planes are also equivalent, since inversion about a bond midpoint exchanges them. The same constant $C$ thus applies to a charged plane at $z=d$. Moving $q$ from $z=0$ to $z=d$ changes the potential far to the right by

$$
-\frac{2\pi q}{A\varepsilon}\big[(z-d)-z\big]=+\frac{2\pi qd}{A\varepsilon},
$$

and far to the left by

$$
-\frac{2\pi q}{A\varepsilon}\big[(d-z)-(-z)\big]=-\frac{2\pi qd}{A\varepsilon}.
$$

The step is the difference, $4\pi qd/(A\varepsilon)$. The macroscopic $\varepsilon$ applies although the charge moved by only one spacing, because the step is measured far away and the two positions are equivalent. Near the interface the potential need not follow macroscopic screening.

With $q=e/2$,

$$
\Delta\phi_{\rm C}-\Delta\phi_{\rm N}=\frac{\pi e}{a\varepsilon}.
$$

Reversing all core charges turns C into N, so in linear response $\Delta\phi_{\rm N}=-\Delta\phi_{\rm C}$. Together these relations give

$$
\Delta\phi_{\rm C}=+\frac{\pi e}{2a\varepsilon},\qquad
\Delta\phi_{\rm N}=-\frac{\pi e}{2a\varepsilon}.
$$

### From potential steps to band offsets

Let $b$ be the valence band edge of a bulk crystal measured from its mean electrostatic energy, so that $E_v=b-e\bar\phi$. Then

$$
\Delta E_v=b_{\rm Ge}-b_{\rm GaAs}+e\,\Delta\phi .
$$

The bulk terms are the same for both interfaces and cancel:

$$
\boxed{\Delta E_v(\mathrm C)-\Delta E_v(\mathrm N)=\frac{\pi e^2}{a\varepsilon}}
$$

Interface C has the larger $\Delta E_v$, because its dipole lowers the GaAs bands relative to those of Ge. The dipoles are opposite, but the full offsets are not, since they share the bulk term.

A dipole-free interface provides the common reference. Average N with its mixed plane at $j=1$ and C with its mixed plane at $j=2$:

$$
\tfrac12\big[(+\tfrac12,-1,+1,-1,\dots)+(0,-\tfrac12,+1,-1,\dots)\big]
=(+\tfrac14,-\tfrac34,+1,-1,\dots).
$$

This is an interface with two mixed planes, the first one quarter As and three quarters Ge, the second three quarters Ga and one quarter Ge. In linear response its step is the mean of the steps of N and C, which is zero.

### Two different dielectric constants

At first order in the substitution there is one $\varepsilon$. The difference between $\varepsilon_1$ and $\varepsilon_2$ is itself an effect of the substitution, and including it goes beyond the derivation.

A simple estimate assigns half of the spacing crossed by the charge to each material. The displacement field there has magnitude $D=4\pi(e/2)/A$, so the step is

$$
D\left(\frac{d}{2\varepsilon_1}+\frac{d}{2\varepsilon_2}\right)=\frac{Dd}{\varepsilon_h},\qquad
\frac1{\varepsilon_h}=\frac12\left(\frac1{\varepsilon_1}+\frac1{\varepsilon_2}\right).
$$

For 15 and 10, $\varepsilon_h=12$. The bare difference is $\pi\times14.40/6=7.54$ eV, and therefore

$$
\Delta E_v(\mathrm C)-\Delta E_v(\mathrm N)\approx\frac{7.54\ \text{eV}}{12}=0.63\ \text{eV}=1.01\times10^{-19}\ \text{J}.
$$

If the two steps are taken as opposite, which is derived only at first order in the substitution, each has magnitude 0.31 V; the estimate itself concerns only their difference. Using $\varepsilon_1$ alone would give 0.50 eV, and $\varepsilon_2$ alone 0.75 eV. This range shows the sensitivity to the choice of $\varepsilon$. It is not a rigorous bound.

## Comparison of estimate and solution

The scaling estimate was 0.20 eV and the solution gives 0.63 eV. Their ratio is $\pi$, which comes from

$$
4\pi\times\frac12\times\frac14\times2=\pi .
$$

The factors are the $4\pi$ of Gauss's law, the half charge that is moved, the spacing $d/a=\tfrac14$, and $a^2/A=2$. Scaling gave the correct dependence on $a$ and $\varepsilon$. The difference vanishes for $\varepsilon\to\infty$, and at fixed $\varepsilon$ it falls as $1/a$. The charge count was needed for the neutrality condition, the sign and the factor $\pi$.

### How far linear response can be trusted

The numerical check tests the screening law in an sp$^3$ tight-binding diamond crystal, in which electrons respond self-consistently to the laterally averaged electrostatic potential. The crystal has the same $a$ but its own dielectric constant. On the $4\times4$ in-plane mesh of wave vectors used, it is 5.74, obtained from the field of charged test planes; the second moment of the same density response gives the same value. All numbers of this section refer to that mesh, and their last digits depend on it. The law then predicts a difference of 1.314 V. The linear response calculation gives steps of $+0.657$ V for C and $-0.657$ V for N, in agreement with it. The jump of the screened field at the abrupt junction also follows the charge $-e/2$.

With full core charges the steps become $+0.627$ V and $-0.714$ V. They are no longer opposite: their mean is $-0.04$ V. The interface with two mixed planes has a step of $-0.03$ V, so it remains close to this mean, though not equal to it.

In this test crystal the difference changes by 0.027 V from its linear value, while the two steps change by 0.030 V and 0.057 V. The order at which the difference is first corrected can be derived, although this does not fix the size of the correction at full charge. Scale all core charges by $\lambda$. In this model, reversing $\lambda$ exchanges C and N, so $\Delta\phi_{\rm N}(\lambda)=\Delta\phi_{\rm C}(-\lambda)$. The difference

$$
\Delta\phi_{\rm C}(\lambda)-\Delta\phi_{\rm C}(-\lambda)
$$

is odd in $\lambda$. Second-order terms cancel from it, and the first correction is of third order. The mean of the two steps is even in $\lambda$ and starts at second order.

The self-consistent difference is 1.341 V. The harmonic-mean estimate, with 5.74 for the group-IV crystal and 5.38 for the III–V crystal, is 1.358 V, so the computed value lies 1.2% below the estimate. Since these two constants are close, this is a weak check of the harmonic mean itself. It says little about a pair as different as 15 and 10.

The test crystal omits exchange and correlation, polarization within atoms, lateral variations of the potential, and atomic relaxation. Relaxation deserves separate attention in a real junction: displaced ions carry dipoles of their own, which the electronic $\varepsilon$ does not contain. If they differ between C and N, they change the offset difference. The result also fails when free carriers collect at the interface, or when the mixed plane departs from half occupation over a large area. In the latter case the interface is charged again, and the potential no longer levels off on both sides.

## Numbers as computed

```
WORKED EXAMPLE (round model parameters)
e^2 = 14.3996 eV Angstrom
lattice constant a = 6.0 Angstrom
plane spacing d = 1.50 Angstrom
area per atom A = 18.0 Angstrom^2
eps group-IV side = 15, III-V side = 10
harmonic-mean eps = 12.00
abrupt, Ga first: charge = -0.50 e per atom
abrupt, As first: charge = +0.50 e per atom
mixed Ga/Ge plane: charge = +0.00 e per atom
mixed As/Ge plane: charge = +0.00 e per atom
abrupt, Ga first: bare mean field = -5.026 V/Angstrom
screened field magnitude = 0.5026 V/Angstrom
model gap = 1.0 eV
thickness where drop = gap: 1.99 Angstrom
bare step, mixed Ga/Ge = +3.770 V
bare step, mixed As/Ge = -3.770 V
bare step, two mixed planes = 0.000 V
bare offset difference = 7.540 eV
screened step, each = +-0.314 V
SCREENED OFFSET DIFFERENCE = 0.628 eV
  the same = 1.007e-19 J
  with eps of group-IV side only = 0.503 eV
  with eps of III-V side only = 0.754 eV
TIGHT-BINDING TEST CRYSTAL (same a)
s, p levels = 0.0, 6.0 eV
ss, sp = -2.00, 2.50 eV
pp sigma, pp pi = 3.00, -0.75 eV
planes in supercell = 40
gap on k mesh, group-IV = 4.52 eV
eps from test-plane field = 5.738
eps from response moment = 5.738
linear step, mixed Ga/Ge = +0.6570 V
linear step, mixed As/Ge = -0.6570 V
linear step, two mixed planes = 0.0000 V
linear step, e/2 moved by d = 1.3140 V
law pi e/(a eps) = 1.3140 V
abrupt: screened field jump = -0.8760 V/Angstrom
abrupt: law for field jump = -0.8760 V/Angstrom
FULL CORE CHARGES, SELF-CONSISTENT
gap on k mesh, III-V = 4.69 eV
eps of III-V crystal = 5.378
step, mixed Ga/Ge = +0.6270 V
step, mixed As/Ge = -0.7141 V
mean of these two steps = -0.0435 V
step, two mixed planes = -0.0334 V
difference of mixed steps = 1.3411 V
harmonic-mean estimate = 1.3580 V
deviation from estimate = -1.24 percent
```
